Dear colleague,

The levels of two electrons in one $jj$ subshell are fixed by antisymmetry and a few radial integrals. To derive them I ask you to grant me the following premises.

The electrons move in a fixed central field and occupy Dirac orbitals

$$\psi_m=\frac1r\begin{pmatrix}P(r)\,\Omega_{\kappa m}\\ iQ(r)\,\Omega_{-\kappa m}\end{pmatrix},\qquad m=-j,\dots,j .$$

The $\Omega$ are normalised spinor spherical harmonics, $j=|\kappa|-\tfrac12$, and the real radial functions $P$ and $Q$ do not depend on $m$. Two electrons are *equivalent* when they share the principal quantum number and $\kappa$. They interact through the instantaneous Coulomb repulsion $V$, which I take to first order within the subshell until Problem 8. The one-electron energy is common to all states of the pair and is omitted.

Angular momenta are in units of $\hbar$, with Condon–Shortley phases, and $[a,b]$ denotes the normalised Slater determinant of orbitals $a$ and $b$. With $\rho=P^2+Q^2$ normalised to one, the Slater integrals are

$$F^k=\frac{e^2}{4\pi\varepsilon_0}\int_0^\infty\!\!\int_0^\infty\rho(r_1)\rho(r_2)\frac{r_<^k}{r_>^{k+1}}\,dr_1\,dr_2 ,$$

where $r_<$ and $r_>$ are the smaller and the larger radius. The superscript on $F$ is a rank, not a power. Each $F^k$ is positive, because its integrand is nonnegative and does not vanish identically.

## Problem 1. The allowed angular momenta

*Which total angular momenta $J$ can the configuration $j^2$ have?*

**Solution.** Couple the two electrons:

$$|JM\rangle=\sum_{m,m'}\langle jm\,jm'|JM\rangle\,\psi_m(1)\psi_{m'}(2),\qquad J=0,1,\dots,2j .$$

The Clebsch–Gordan coefficients obey

$$\langle jm'\,jm|JM\rangle=(-1)^{2j-J}\langle jm\,jm'|JM\rangle ,$$

so exchanging the electrons multiplies the state by $(-1)^{2j-J}$. Since $2j$ is odd, this factor is $-1$ for even $J$ and $+1$ for odd $J$. Antisymmetry therefore leaves

$$J=0,2,\dots,2j-1. \tag{1}$$

You can check the list by counting. With $J=2p$,

$$\sum_{p=0}^{j-1/2}(4p+1)=j(2j+1)=\binom{2j+1}{2},$$

which is the number of determinants of two electrons in $2j+1$ orbitals. For $j=\tfrac32$ the six states form one level with $J=2$ and one with $J=0$.

## Problem 2. Kramers pairs

*Show that time-reversed partners have no exchange integral, and express the $J=0$ state through such pairs.*

**Solution.** Time reversal acts as $\Theta\psi=U\psi^*$. The unitary, antisymmetric matrix $U$ is $-i\sigma_y$ on the upper and on the lower pair of components, times a constant phase that I choose to give

$$\Theta\psi_m=(-1)^{j-m}\psi_{-m},\qquad \Theta^2=-1 .$$

Because $U$ is unitary, $\psi$ and $\Theta\psi$ have the same density. Because it is antisymmetric,

$$\psi^\dagger\Theta\psi=\sum_{a,b}U_{ab}\,\psi_a^*\psi_b^*=0$$

at every point. The exchange integral is the Coulomb self-energy of this overlap density, so it vanishes.

Define the Kramers-pair determinants $K_m=[\psi_m,\Theta\psi_m]$ for $m>0$. Insert $\langle jm\,j\,{-m}|00\rangle=(-1)^{j-m}/\sqrt{2j+1}$ into the coupled state and combine the terms $m$ and $-m$, whose signs are opposite:

$$|00\rangle=\sqrt{\frac{2}{2j+1}}\;\sum_{m>0}K_m .$$

For $j=\tfrac32$ the two pairs span all antisymmetric states with $M=0$. The combination orthogonal to $|00\rangle$ must then have $J=2$:

$$|00\rangle=\frac{K_{3/2}+K_{1/2}}{\sqrt2},\qquad |20\rangle=\frac{K_{3/2}-K_{1/2}}{\sqrt2}. \tag{2}$$

## Problem 3. The energies for any $j$

*Separate the repulsion into radial and angular factors, and find the energy $E_J$.*

**Solution.** With $C^k_q=\sqrt{4\pi/(2k+1)}\,Y_{kq}$, the multipole expansion is

$$\frac1{r_{12}}=\sum_k\frac{r_<^k}{r_>^{k+1}}\sum_q(-1)^qC^k_q(1)\,C^k_{-q}(2).$$

The identities $\Omega_{-\kappa m}=-(\boldsymbol\sigma\cdot\hat{\mathbf r})\,\Omega_{\kappa m}$ and $(\boldsymbol\sigma\cdot\hat{\mathbf r})^2=1$ give

$$\psi_m^\dagger\psi_{m'}=\frac{\rho(r)}{r^2}\,\Omega_{\kappa m}^\dagger\Omega_{\kappa m'} .$$

Large and small components thus share one angular factor, and the radial integration yields $F^k$. That factor has even parity, which removes odd $k$. The triangle rule requires $k\le2j$, leaving $k=0,2,\dots,2j-1$.

For these ranks the Wigner–Eckart theorem, with the reduced matrix element $R_k$ of the spinor harmonics, reads

$$\langle m|C^k_q|m'\rangle=(-1)^{j-m}\begin{pmatrix}j&k&j\\-m&q&m'\end{pmatrix}R_k, \tag{3}$$

$$R_k=(-1)^{j+1/2}(2j+1)\begin{pmatrix}j&k&j\\ \tfrac12&0&-\tfrac12\end{pmatrix}.$$

Each $J$ occurs once and $V$ is a rotational scalar, so the coupled states diagonalise $V$. They are already antisymmetric, and no separate exchange term is to be added. Racah's formula for a scalar product of tensor operators gives a $6j$ symbol times $(-1)^{2j+J}R_k^2$. The sign is $-1$ for every $J$ in (1), hence

$$E_J=-\sum_k\begin{Bmatrix}j&j&J\\ j&j&k\end{Bmatrix}R_k^2\,F^k. \tag{4}$$

For $k=0$ the $6j$ symbol is $-1/(2j+1)$ and $R_0^2=2j+1$. The coefficient of $F^0$ is therefore one in every level, and $F^0$ drops out of any interval between them.

## Problem 4. The two levels of $(p_{3/2})^2$

*Find $E_2$ and $E_0$ from determinants and time reversal, and compare with (4).*

**Solution.** The ranks are $k=0$ and $2$, and $R_2=-2/\sqrt5$. Equation (3) gives

$$\langle\pm\tfrac32|C^2_0|\pm\tfrac32\rangle=-\tfrac15,\qquad \langle\pm\tfrac12|C^2_0|\pm\tfrac12\rangle=\tfrac15,\qquad \langle\tfrac32|C^2_1|\tfrac12\rangle=\tfrac{\sqrt2}{5}.$$

The energy of $[\psi_m,\psi_{m'}]$ is the direct integral minus the exchange integral:

$$E(m,m')=\sum_k\Big(\langle m|C^k_0|m\rangle\langle m'|C^k_0|m'\rangle-\big|\langle m|C^k_{m-m'}|m'\rangle\big|^2\Big)F^k. \tag{5}$$

The single determinant with $M=2$ is $[\psi_{3/2},\psi_{1/2}]$, so it belongs to $J=2$. Its $F^2$ coefficient is $-\tfrac1{25}-\tfrac2{25}=-\tfrac3{25}$.

A Kramers pair has no exchange term, and both $K_{3/2}$ and $K_{1/2}$ have the energy $F^0+F^2/25$. By (2), each is an equal mixture of $J=0$ and $J=2$, so this energy also equals $(E_0+E_2)/2$. Solving for $E_0$ completes the pair:

$$\boxed{E_2=F^0-\frac{3}{25}F^2,\qquad E_0=F^0+\frac{5}{25}F^2.} \tag{6}$$

In (4), $R_2^2=\tfrac45$, and the $6j$ symbols with $k=2$ are $\tfrac3{20}$ for $J=2$ and $-\tfrac14$ for $J=0$. They reproduce both coefficients.

Since $F^2>0$, the $J=2$ level is the lower one, and the interval is

$$E_0-E_2=\frac{8}{25}F^2. \tag{7}$$

Equation (2) also gives $\langle K_{3/2}|V|K_{1/2}\rangle=(E_0-E_2)/2=4F^2/25$. In the basis of Kramers pairs, the whole splitting comes from the matrix element that moves both electrons from one pair to the other.

## Problem 5. The configuration average

*Find the mean energy of all states of $j^2$.*

**Solution.** A trace does not depend on the basis, so you may average (5) over the $2j(2j+1)$ ordered pairs with $m\ne m'$. Expression (5) vanishes for $m=m'$, which lets both sums run freely.

The direct terms give $(2j+1)^2F^0$, because $C^k_0$ is traceless for $k>0$. By the orthogonality of the $3j$ symbols, the exchange terms give $\sum_kR_k^2F^k$. With $R_0^2=2j+1$ the average is

$$\bar E=F^0-\frac{1}{2j(2j+1)}\sum_{k\ge2}R_k^2F^k .$$

For $j=\tfrac32$ the coefficient of $F^2$ is $-\tfrac1{12}\cdot\tfrac45$, so

$$\boxed{\bar E=F^0-\frac{F^2}{15}.} \tag{8}$$

Weighting the levels (6) by their degeneracies, as $(5E_2+E_0)/6$, gives the same value.

## Problem 6. From electrons to holes

*Show that two holes in a full subshell have the allowed $J$ and the intervals of two electrons with the same radial functions.*

**Solution.** Write $\bar a$ for the time reverse of orbital $a$, and define hole creators from the electron annihilators by $b^\dagger_{\bar a}=c_a$. Time reversal commutes with rotations, so the holes are fermions of angular momentum $j$, and (1) holds for them.

Substitute in

$$V=\tfrac12\sum_{a,b,c,d}\langle ab|V|cd\rangle\,c^\dagger_ac^\dagger_bc_dc_c$$

and move the hole creators to the left. This produces a constant, a one-hole term and a two-hole term. The one-hole term is a rotational scalar, so within one subshell it is proportional to the number of holes and shifts all two-hole levels equally.

In the two-hole term, $\langle ab|V|cd\rangle$ multiplies the scattering from $\bar a\bar b$ to $\bar c\bar d$. Hermiticity and time-reversal invariance give

$$\langle ab|V|cd\rangle=\langle\bar c\bar d|V|\bar a\bar b\rangle .$$

Holes therefore repel with the same matrix elements as electrons, and their intervals follow from (4).

For a time-even one-electron operator, the same substitution requires a single interchange of fermion operators. Apart from a constant, such an operator changes sign for holes.

## Problem 7. Tellurium as two $5p_{3/2}$ holes

*Describe Te $5p^4$ as a full $5p$ shell with two holes in $5p_{3/2}$. Find its levels for a model with an assumed $F^2$ of 3.5 eV.*

**Solution.** The occupation is $(5p_{1/2})^2(5p_{3/2})^2$. The direct and exchange potentials of the closed subshells, $5p_{1/2}$ included, are rotational scalars and shift all six states equally. Problem 6 then gives a $J=2$ ground level and a $J=0$ excited level. From (6) and (8), their positions are:

| Level | States | $E_J-\bar E$ | Model value (eV) |
|---|---|---|---|
| $J=2$ | 5 | $-4F^2/75$ | −0.187 |
| $J=0$ | 1 | $4F^2/15$ | 0.933 |

The interval (7) is 1.12 eV, or 9030 cm⁻¹. If you represented the atom by either Kramers-pair determinant, you would place it 0.560 eV above the ground level, midway between the two levels. These numbers rest on the assumed $F^2$ and are the model's.

## Problem 8. Letting the holes enter $5p_{1/2}$

*Give both $5p$ subshells two-component orbitals with one radial function and the same $F^2$ as before. Add a one-electron term $\zeta\,\mathbf l\cdot\mathbf s$, with an assumed $\zeta$ of 0.5 eV. Diagonalise within $5p^4$ and find the limit in which (7) returns.*

**Solution.** The argument of Problem 6 extends to this whole shell, because the Coulomb one-hole term is invariant under separate orbital and spin rotations and is again a common shift. The spin–orbit term changes sign, giving $-\zeta/2$ for a $p_{3/2}$ hole and $+\zeta$ for a $p_{1/2}$ hole. The hole configurations are:

| Holes | Allowed $J$ | Spin–orbit energy |
|---|---|---|
| $(\tfrac32)^2$ | 0, 2 | $-\zeta$ |
| $(\tfrac32,\tfrac12)$ | 1, 2 | $\zeta/2$ |
| $(\tfrac12)^2$ | 0 | $2\zeta$ |

Put $G=F^2/25$ and drop the common constant. The repulsion is diagonal in $LS$ coupling, with Slater's $p^2$ term energies $-5G$ for $^3P$, $G$ for $^1D$ and $10G$ for $^1S$.

Within $^3P$, the projection theorem turns the spin–orbit term of the holes into $-\tfrac12\zeta\,\mathbf L\cdot\mathbf S$. This equals $-\zeta/2$ for $J=2$ and $\zeta$ for $J=0$. Let $w_J$ be the squared overlap of $^3P_J$ with the $(\tfrac32)^2$ state. Evaluating the same expectation values in the $jj$ basis gives

$$-w_2+\tfrac12(1-w_2)=-\tfrac12,\qquad -w_0+2(1-w_0)=1 ,$$

so $w_2=\tfrac23$ and $w_0=\tfrac13$. Rotate the term energies into the $jj$ basis, listing $(\tfrac32)^2$ first and choosing phases that make the couplings positive:

$$H_{J=2}=\begin{pmatrix}-3G-\zeta&2\sqrt2\,G\\2\sqrt2\,G&-G+\zeta/2\end{pmatrix},\qquad H_{J=0}=\begin{pmatrix}5G-\zeta&5\sqrt2\,G\\5\sqrt2\,G&2\zeta\end{pmatrix}.$$

The upper left entries contain the $-3G$ and $5G$ of (6). The $J=1$ level is pure $^3P$ and lies at $\epsilon_1=-5G+\zeta/2$. The other eigenvalues are

$$\epsilon_2^\pm=-2G-\tfrac14\zeta\pm\sqrt{\left(G+\tfrac34\zeta\right)^2+8G^2},$$

$$\epsilon_0^\pm=\tfrac52G+\tfrac12\zeta\pm\sqrt{\left(\tfrac32\zeta-\tfrac52G\right)^2+50G^2}.$$

For either matrix, let $\delta$ be half the second diagonal entry minus half the first, and $v$ the coupling. The weight of $(\tfrac32)^2$ is $\tfrac12\big(1+\delta/\sqrt{\delta^2+v^2}\big)$ in the lower state and the remainder in the upper one. The model gives:

| Level | $J$ | Energy above ground (eV) | Weight of two $p_{3/2}$ holes |
|---|---|---|---|
| $\epsilon_2^-$ | 2 | 0 | 0.90 |
| $\epsilon_0^-$ | 0 | 0.587 | 0.69 |
| $\epsilon_1$ | 1 | 0.605 | 0 |
| $\epsilon_2^+$ | 2 | 1.30 | 0.10 |
| $\epsilon_0^+$ | 0 | 2.72 | 0.31 |

Expanding the roots in $G/\zeta$ yields

$$\epsilon_0^--\epsilon_2^-=8G-\frac{34}{3}\frac{G^2}{\zeta}+O\!\left(\frac{G^3}{\zeta^2}\right),$$

so the interval (7) returns as $G/\zeta\to0$.

In the tellurium model $G/\zeta$ is 0.28. Its two lowest levels have the $J=2$ and $J=0$ that antisymmetry allows for two $5p_{3/2}$ holes, and that configuration carries more than half the weight in each. Mixing lowers $J=0$ more than $J=2$, however, and reduces their interval from 1.12 eV to 0.587 eV. If you inverted the reduced interval with (7), you would infer an $F^2$ of 1.83 eV instead of the 3.5 eV that the model contains.